# Why does a small metallic node lose one channel's worth of heat flow, but no conductance?

**Question.** A floating metallic node is connected to cold reservoirs by $N$ ballistic channels. If the channels acted independently, a node at temperature $T_n$ facing reservoirs at $T$ would emit the heat current

$$N\,\frac{\pi^2k_B^2}{6h}\,(T_n^2-T^2).$$

With a large charging energy, the factor $N$ is supposed to become $N-1$ at low temperature, although every dc conductance keeps its value. How can charging block heat without blocking current? Which temperature sets the crossover? What does this give for a node with $N=2$ at filling factor 1?

---

## Answer

One collective mode of the $N$ channels, the one carrying the total current, is tied to the node's charge. Below the frequency $1/RC$, with $R=h/(Ne^2)$, the node returns the incoming fluctuations of that mode instead of emitting its own thermal ones. The other $N-1$ modes do not change the charge and carry their full heat. Here is the derivation.

### 1. Premises and conventions

Let $R_q=h/e^2$ and $E_C=e^2/(2C)$, where $C$ is the node's capacitance. Currents are positive along the direction of travel in each branch.

1. The node has a continuous electronic spectrum and an electron temperature $T_n$. A charge $Q$, measured from its equilibrium value, shifts the node's potential uniformly by $V=Q/C$.
2. Each of the $N$ channels has one incoming and one outgoing chiral branch, with linear dispersion and perfect transmission. Outside the node the branches do not interact. At filling factor 1, each contact of the $N=2$ node transmits one edge channel.
3. The node absorbs each incoming current $I_j^{\rm in}$ completely. It emits
$$I_j^{\rm out}=s_j+\frac{V}{R_q},\qquad(1)$$
where $s_j$ is the current fluctuation of an equilibrium channel at $T_n$.
4. The reservoirs share the temperature $T$ and, for the heat calculation, the same voltage, taken as zero. All $s_j$ and $I_j^{\rm in}$ are mutually uncorrelated. The temperatures are held constant.

Fourier components vary as $e^{-i\omega t}$. The symmetrised spectrum $S(\omega)$ is normalised by $\langle I^2\rangle=\int_{-\infty}^{\infty}S(\omega)\,d\omega/2\pi$.

### 2. Energy carried by current fluctuations

A chiral branch with velocity $v$ has $1/(hv)$ states per unit length and energy. Adding $n$ electrons per length therefore costs an energy per length, relative to the original Fermi level, of

$$\int_0^n hv\,n'\,dn'=\frac{hv\,n^2}{2}=\frac{hv\,\rho^2}{2e^2},$$

where $\rho$ is the excess charge density, with $\rho^2=e^2n^2$. For linear dispersion, bosonization makes this an operator identity up to the vacuum energy. Since $I=v\rho$ and energy travels at speed $v$, the energy current is

$$P=\frac{R_q}{2}\langle I^2\rangle-\text{vacuum part}.\qquad(2)$$

The equilibrium spectrum follows from Fermi functions $f$ at temperature $\theta$:

$$S_\theta(\omega)=\frac{1}{2R_q}\int dE\,\{f(E)[1-f(E+\hbar\omega)]+f(E+\hbar\omega)[1-f(E)]\}.$$

The integral gives

$$S_\theta(\omega)=\frac{\hbar\omega}{2R_q}\coth\frac{\hbar\omega}{2k_B\theta}
=\frac{\hbar|\omega|}{R_q}\left[\frac12+n_\theta(|\omega|)\right],\qquad(3)$$

with $n_\theta(\omega)=1/(e^{\hbar\omega/k_B\theta}-1)$. Inserting (3) into (2) and dropping the vacuum term $\tfrac12$ gives

$$P_\theta=\int_0^\infty\frac{d\omega}{2\pi}\,\hbar\omega\,n_\theta(\omega)
=\frac{k_B^2\theta^2}{h}\int_0^\infty\frac{x\,dx}{e^x-1}
=\frac{\pi^2k_B^2\theta^2}{6h}.\qquad(4)$$

Counting electrons and holes directly gives the same value, $(2/h)\int_0^\infty E\,dE/(e^{E/k_B\theta}+1)$. The net heat current of one unblocked channel is thus

$$J_1=\frac{\pi^2k_B^2}{6h}(T_n^2-T^2).$$

### 3. Separating the charge mode

Choose $N$ orthonormal real combinations of the channels. The first is the charge mode,

$$I_c=\frac{1}{\sqrt N}\sum_jI_j,$$

and the coefficients of each of the others sum to zero. An orthogonal rotation preserves $\sum_jI_j^2$, so by (2) the total energy current is the sum over modes. It also turns uncorrelated sources with equal spectra into uncorrelated sources with the same spectra.

**The $N-1$ neutral modes.** The potential $V$ enters every channel equally in (1), so it cancels from these combinations. Their outgoing fluctuations have the spectrum $S_{T_n}$ and their incoming ones $S_T$. Each neutral mode contributes $J_1$.

**The charge mode.** Equation (1) and charge conservation, $dQ/dt=\sum_j(I_j^{\rm in}-I_j^{\rm out})$, become

$$I_c^{\rm out}=s_c+\sqrt N\,\frac{V}{R_q},\qquad
-i\omega CV=\sqrt N\,(I_c^{\rm in}-I_c^{\rm out}).$$

Define $\tau=R_qC/N=RC$. Eliminating $V$ gives

$$-i\omega\tau\,(I_c^{\rm out}-s_c)=I_c^{\rm in}-I_c^{\rm out},$$

and therefore

$$I_c^{\rm out}=\frac{I_c^{\rm in}-i\omega\tau\,s_c}{1-i\omega\tau}.\qquad(5)$$

For $\omega\tau\ll1$ the outgoing charge mode repeats the incoming one. For $\omega\tau\gg1$ it carries the node's thermal source. Because the two terms are uncorrelated,

$$S_c^{\rm out}-S_c^{\rm in}=\frac{S_T+\omega^2\tau^2S_{T_n}}{1+\omega^2\tau^2}-S_T
=\frac{\omega^2\tau^2}{1+\omega^2\tau^2}\,(S_{T_n}-S_T).$$

The vacuum terms cancel in this difference.

### 4. The heat current at any temperature

The mean energy stored on the capacitor is constant in the steady state, so the heat leaving the node is the outgoing minus the incoming energy current:

$$\boxed{J=(N-1)J_1+J_c,\quad
J_c=\int_0^\infty\frac{d\omega}{2\pi}\,\hbar\omega\,\frac{\omega^2\tau^2}{1+\omega^2\tau^2}\,[n_{T_n}(\omega)-n_T(\omega)]}\qquad(6)$$

The crossover energy is

$$\frac{\hbar}{\tau}=\frac{N\hbar}{R_qC}=\frac{Ne^2}{2\pi C}=\frac{NE_C}{\pi}.$$

**Low temperature.** Take $T_n>T$, so the integrand of $J_c$ is positive. Using $\omega^2\tau^2/(1+\omega^2\tau^2)\le\omega^2\tau^2$ and $\int_0^\infty x^3dx/(e^x-1)=\pi^4/15$,

$$0<J_c\le\frac{\hbar\tau^2}{2\pi}\,\frac{\pi^4}{15}\left(\frac{k_B}{\hbar}\right)^4(T_n^4-T^4).$$

Dividing by $J_1$ and inserting $\tau=\pi\hbar/(NE_C)$ gives

$$0<\frac{J_c}{J_1}\le\frac{2\pi^4}{5}\,\frac{k_B^2(T_n^2+T^2)}{(NE_C)^2}.\qquad(7)$$

When both temperatures are low enough for the right-hand side to be much less than 1,

$$\boxed{J\simeq(N-1)\,\frac{\pi^2k_B^2}{6h}\,(T_n^2-T^2)}$$

This is the heat Coulomb blockade of one channel.

**High temperature.** The heat still missing from the charge mode is

$$J_1-J_c=\int_0^\infty\frac{d\omega}{2\pi}\,\frac{\hbar\omega\,(n_{T_n}-n_T)}{1+\omega^2\tau^2}.$$

With $u=\hbar\omega/(k_B\theta)$,

$$\frac{\partial(\hbar\omega\,n_\theta)}{\partial\theta}=k_B\left[\frac{u/2}{\sinh(u/2)}\right]^2\le k_B,$$

so $\hbar\omega(n_{T_n}-n_T)\le k_B(T_n-T)$. The remaining integral is $\int_0^\infty d\omega/(1+\omega^2\tau^2)=\pi/(2\tau)$. Hence

$$0<J_1-J_c\le\frac{k_B(T_n-T)}{4\tau},\qquad
\frac{J_1-J_c}{J_1}\le\frac{3NE_C}{\pi^2k_B(T_n+T)}.$$

The missing fraction vanishes as $k_B(T_n+T)/(NE_C)\to\infty$, so $J/J_1\to N$: all $N$ channels return.

**Closed form.** Binet's integral for the digamma function $\psi$ reads

$$\int_0^\infty\frac{x\,dx}{(x^2+a^2)(e^x-1)}=\frac12\left[\ln z-\frac1{2z}-\psi(z)\right],\qquad z=\frac{a}{2\pi}>0.$$

Setting $x=\hbar\omega/(k_B\theta)$ and $a=\hbar/(\tau k_B\theta)$ in the missing heat gives

$$J=NJ_1-B(T_n)+B(T),\qquad(8)$$

$$B(\theta)=\frac{(NE_C)^2}{2\pi^2h}\left[\ln z_\theta-\frac1{2z_\theta}-\psi(z_\theta)\right],\qquad
z_\theta=\frac{NE_C}{2\pi^2k_B\theta}.$$

### 5. Why the dc conductances do not change

Now apply constant voltages $V_j$ to the reservoirs. The mean incoming currents are $V_j/R_q$ and, by (1), each mean outgoing current is $\bar V/R_q$. A steady charge requires $\sum_j(V_j-\bar V)=0$, so $\bar V=\sum_jV_j/N$. The net current from reservoir $j$ into the node is

$$I_j=\frac{e^2}{h}\,(V_j-\bar V).$$

Neither $C$ nor any temperature appears. Each contact has conductance $e^2/h$; for $N=2$ the two in series give $e^2/(2h)$ between the reservoirs. A steady current passes because the node's mean potential adjusts until inflow equals outflow. Heat is different: it depends on whether the outgoing fluctuations are the node's own or copies of the incoming ones.

### 6. Numbers for $N=2$ at filling factor 1

Take a model node with an assumed charging energy $E_C$ of 0.04 meV, which corresponds to $C$ = 2.00 × 10⁻¹⁵ F. Let the node be at 0.025 K and both reservoirs at 0.01 K.

- The crossover temperature $NE_C/(\pi k_B)$ is 0.296 K, above both temperatures.
- One unblocked channel would carry $J_1$ = 2.48 × 10⁻¹⁶ W, and two would carry 4.97 × 10⁻¹⁶ W.
- Equation (8) gives $J$ = 2.56 × 10⁻¹⁶ W, that is, $J/J_1$ = 1.029.
- The charge mode supplies $J_c/J_1$ = 0.029, below the bound 0.033 from (7).

This two-channel model node therefore emits nearly the heat of one channel, while each of its contacts keeps the conductance $e^2/h$.